CUBE-ROOT GROWTH OF A CAVITY BELOW A PINHOLE

Result

Vapour enters through a round pinhole of radius a in a thin, inert oxide mask and etches the silicon below. The cavity is a hemisphere of radius r centred on the hole. For molecular flow through the hole and a well-mixed gas in the cavity,

(1) r + 2s r³/(3a²) = R₀t + C.

Here s is the probability that an etchant molecule reacts when it strikes silicon, and R₀ is the etch rate of silicon exposed directly to the outside vapour. Time starts when r = a, so C = a + 2sa/3. As t grows without bound at fixed parameters, the ratio of r to

(2) r_late = [3a²R₀t/(2s)]^(1/3)

tends to 1.

The rate R₀ itself contains s:

(3) R₀ = s w J₀, with J₀ = p/√(2πmkT).

J₀ is the number of molecules striking unit area per unit time outside, w the silicon volume removed per reacted molecule, m the molecular mass, p the etchant pressure and T the temperature. Inserting (3) into (2) gives

(4) r_late = [3a² w J₀ t/2]^(1/3).

The reaction probability has cancelled. In the late limit a change of s alone therefore leaves r unchanged.

Premises

• The mask is thin: every molecule that strikes the opening, from either side, passes.
• The outside vapour is an ideal gas of fixed p and T. Gas and silicon have the same temperature.
• Molecules do not collide with one another in the hole or the cavity. Inside, their density is uniform and their directions are isotropic.
• s is independent of density, position and crystal direction. The mask neither reacts nor bends, and reaction products leave without hindering the etchant.
• At each moment the net inflow of etchant equals its consumption; the change of the number stored in the cavity is left out of the balance.

The question

A hole of diameter 1000 nm opens onto silicon. The outside pressure is 10 Pa and the temperature is 300 K. The model etchant has the assumed values s = 0.01, w = 0.01 nm³ and m = 100 amu. Its radius r is considered after a short exposure of 120 s and after a long one of 7200 s. How does r respond, in sign and size, when one condition is changed and the others are kept?

(a) The pressure is doubled.
(b) The hole diameter is doubled.
(c) The reaction probability is doubled, as by a more reactive surface.
(d) The temperature is raised to 350 K at fixed pressure, with an assumed activation energy E = 0.05 eV for s.
(e) The hole diameter is halved. By what factor must the pressure rise to restore the original radius?

In (b) and (e) each cavity starts with the radius of its own hole. In (c) and (d) the rate R₀ changes with s as (3) requires.

Answer by reasoning

The competition inside the cavity is measured by the load

(5) B = 2s r²/a².

It is the rate of reaction at the wall divided by the rate of escape through the hole. The cavity grows at dr/dt = R₀/(1 + B). For small B the wall receives the outside flux and the surface reaction sets the rate. For large B most entering molecules are consumed, and the supply through the hole sets the rate. The two resistances are equal, B = 1, at r* = a/√(2s).

(a) Higher pressure supplies more molecules at every stage, so r rises. In the limit of small load the growth r − a is proportional to p. In the late limit the cavity volume is proportional to the number of molecules supplied, and the radius follows its cube root. Doubling p then multiplies r by 2^(1/3) = 1.26.

(b) A wider hole admits more molecules, so r rises. In the limit of small load the growth rate is R₀ for either hole, and the gain is the larger starting radius. In the late limit the supply is proportional to the hole area, and doubling the diameter multiplies r by 2^(2/3) = 1.59. In the late limit the hole diameter is therefore a stronger control than the pressure.

(c) A more reactive surface consumes more of what enters, so r rises. In the limit of small load r − a doubles. In the late limit nearly all entering molecules are already consumed, and the gain disappears. Equation (2) read with R₀ held fixed would suggest a shrinkage by 2^(−1/3). That reading describes a different experiment, in which s doubles while the product wJ₀ is halved.

(d) Heating has two opposed effects. It raises s, and at fixed pressure it lowers J₀ in proportion to T^(−1/2). A small cavity responds to the product sJ₀, which rises if E > kT/2. In the late limit the cavity responds to J₀, and r falls as T^(−1/6). The sign must therefore reverse between a short and a long exposure.

(e) In the late limit r depends on the product a²p. Halving the diameter then calls for four times the pressure. For the short exposure considered here, a smaller factor suffices.

Answer by calculation

The outside flux gives R₀ = 0.913 µm/min, and the resistances are equal at r* = 3.54 µm. Solving (1) for r gives

(6) r = 2r* sinh{⅓ arsinh[3(R₀t + C)/(2r*)]}.

The unchanged cavity has r = 2.09 µm and B = 0.348 after the short exposure, and r = 15.3 µm and B = 18.6 after the long one. For the long exposure, (2) gives 16.0 µm.

The sensitivity to a small relative change is the exponent e = d ln r/d ln(parameter) at fixed exposure time. For pressure, reaction probability, hole radius and temperature the exponents are

(7) e_p = R₀t/[r(1 + B)],
(8) e_s = (r − a)/[r(1 + B)],
(9) e_a = 1 − e_p,
(10) e_T = (E/kT) e_s − e_p/2.

Their values for the unchanged cavity are:

Exponent | after 120 s | after 7200 s | late limit
e_p | 0.649 | 0.366 | 1/3
e_s | 0.564 | 0.0493 | 0
e_a | 0.351 | 0.634 | 2/3
e_T | 0.766 | −0.0875 | −1/6

An exponent gives the first estimate of a finite change: doubling a parameter multiplies r by about 2^e. Equation (6), evaluated with the changed parameters, gives the full response. The entries below are new radius divided by old radius.

Change | 120 s, estimate | 120 s, full | 7200 s, estimate | 7200 s, full
(a) pressure doubled | 1.57 | 1.55 | 1.29 | 1.28
(b) diameter doubled | 1.28 | 1.29 | 1.55 | 1.54
(c) s doubled | 1.48 | 1.38 | 1.03 | 1.02
(d) heating to 350 K | 1.13 | 1.10 | 0.987 | 0.984

The signs are those predicted. Doubling the pressure gives the larger cavity after the short exposure; doubling the diameter gives the larger one after the long exposure. By (9) the two local sensitivities change rank where e_p = 1/2.

For change (c) there is also a ceiling that no reaction probability can exceed:

(11) r³ < a³ + (3/2)a² w J₀t.

For the long exposure this ceiling lies at 1.05 times the unchanged radius; for the short exposure it lies at 1.96 times that radius. A more reactive surface thus has little left to gain in the large cavity.

For change (d), a small temperature rise has no first-order effect at the radius

(12) r_T = a{−1/2 + √[3(2E/kT − 1)/(2s) − 3/4]}.

This radius exceeds a if E/kT > 1/2 + s, which the model satisfies. It amounts to 10.1 µm and is reached after 40.7 min. Below r_T slight heating enlarges the cavity obtained in a given time; above r_T it reduces it.

For change (e), let r be the radius to be restored. Equation (1), written for a hole of radius a/2 and divided by R₀t for the original hole, gives the pressure factor

(13) c = [r − a/2 + 8s(r³ − a³/8)/(3a²)]/(R₀t).

It is 1.54 for the short exposure and 3.60 for the long one. Both lie below the late-limit factor 4. Because (1) contains pressure and time through the product R₀t, a longer exposure by the same factor c restores the radius at unchanged pressure.

Proof of the growth law

Let J be the flux of etchant on any surface inside the cavity. The hole has area πa², and the silicon wall has area 2πr². Inflow is J₀πa², outflow is Jπa², and consumption is sJ·2πr². Their balance reads

(J₀ − J)πa² = 2πr² sJ, so J = J₀/(1 + B).

Counting encounters gives the same law. In the well-mixed gas, a molecule's next encounter with either the hole or the silicon is with silicon with probability f = 2r²/(a² + 2r²). It then reacts with probability s or returns to the gas with probability 1 − s. The total probability of reaction is the geometric series

fs[1 + f(1 − s) + f²(1 − s)² + …] = fs/[1 − f(1 − s)] = B/(1 + B).

Multiplying this by the inflow J₀πa² gives the consumption 2πr² sJ with J as above. As B grows, the reacted fraction tends to 1.

The wall recedes by w for each reaction per unit area. Hence dr/dt = wsJ = R₀/(1 + B), or

(1 + 2s r²/a²) dr = R₀ dt.

Integration from r = a at t = 0 gives

(14) r − a + 2s(r³ − a³)/(3a²) = R₀t,

which is (1) with the stated C. The left side increases with r, so each time has one radius.

The flux in (3) follows from the Maxwell distribution. The mean of the positive part of one velocity component is √[kT/(2πm)]. Multiplication by the number density p/(kT) gives J₀ = p/√(2πmkT).

Proof of the explicit and late forms

With r* = a/√(2s), equation (1) becomes r + r³/(3r*²) = R₀t + C. Put r = 2r* sinh θ. The identity sinh 3θ = 3 sinh θ + 4 sinh³θ turns the left side into (2r*/3) sinh 3θ. Solving for θ gives (6).

As t increases without bound, (1) requires r to do the same. Division of (1) by R₀t makes C/(R₀t) tend to zero, and the ratio of the linear to the cubic term, 3a²/(2s r²), also tends to zero. The cubic term divided by R₀t therefore tends to 1. This proves (2).

Proof of the responses

At fixed a and s, differentiation of (14) gives (1 + B) dr = d(R₀t). Since R₀ is proportional to p, this is (7).

For a change of s at fixed J₀, divide (14) by s and use (3):

(15) (r − a)/s + 2(r³ − a³)/(3a²) = wJ₀t.

The right side is fixed. Differentiation gives (1 + B) dr/s = (r − a) ds/s², which is (8). It is positive for r > a, so a larger s enlarges the cavity. The first term of (15) is positive; dropping it gives the ceiling (11).

At fixed s, multiplying both a and R₀t by a common factor multiplies r in (14) by that factor. The exponents for a and R₀t therefore add to 1, which is (9). Moreover, (14) gives R₀t < r + rB/3 < r(1 + B), so e_p < 1 and e_a is positive.

For temperature take s proportional to exp(−E/kT). Then d ln s/d ln T = E/kT, while d ln J₀/d ln T = −1/2 at fixed p. A change of J₀ at fixed s acts with exponent e_p, and a change of s at fixed J₀ acts with exponent e_s. Their sum is (10).

Setting e_T = 0 gives 2(E/kT)(r − a) = R₀t. Insert (14) and divide by r − a:

2E/kT − 1 = 2s(r² + ar + a²)/(3a²).

The positive root of this quadratic equation is (12). The right side increases with r, so e_T is positive below r_T and negative above it.

In the late limit R₀t/r tends to B/3 in ratio, and B grows without bound. Equations (7) to (10) then give e_p → 1/3, e_s → 0, e_a → 2/3 and e_T → −1/6.